# Steady Argon Ion Current Ceiling from Thermal Refill at a Magnetron Target: verification in Python

```python
"""
Result under test: the steady argon ion current density at a flat target,
fed through a lid of equal area by resting thermal gas, is at most
    j_max = e * p / sqrt(2 pi M k T)
when each entering atom supplies at most one singly charged ion.
p: pressure, T: gas temperature, M: atomic mass, k: Boltzmann constant,
e: elementary charge. Flux means atoms per area and time.
The program also sizes ionisation, collision, edge, pulse, heating,
recycling and charge effects. SI units are used internally.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(20417)
k_b, e_charge = const.k, const.e

# Inputs; device and collision parameters are rough or chosen values.
pressure = 1.0
temperature = 300.0
mass_u = 39.95
mass = mass_u * const.atomic_mass
radius = 0.050
height = 0.010
pulse_time = 100e-6
voltage = 500.0
ionisation_coefficient = 1e-16
electron_densities = [1e19, 1e20]
collision_diameter = 3.6e-10
thermalisation_distance = 0.010
hot_temperature = 600.0
electron_yield = 0.10
double_ion_share = 0.05
recycle_probability = 0.50


def thermal_flux(p, temp):
    return p / np.sqrt(2 * np.pi * mass * k_b * temp)


density = pressure / (k_b * temperature)
sigma = np.sqrt(k_b * temperature / mass)
mean_speed = np.sqrt(8 / np.pi) * sigma
flux = thermal_flux(pressure, temperature)
j_max = e_charge * flux

# Velocity average from the Maxwell distribution.
positive_velocity = quad(
    lambda x: x * np.exp(-x * x / 2) / np.sqrt(2 * np.pi), 0, np.inf)[0]
flux_quadrature = density * sigma * positive_velocity
assert abs(flux_quadrature / flux - 1) < 1e-8
speed_integral = quad(
    lambda x: np.sqrt(2 / np.pi) * x**3 * np.exp(-x * x / 2),
    0, np.inf)[0]
assert abs(speed_integral * sigma / mean_speed - 1) < 1e-8

# The same current evaluated in atomic units, then converted.
pc = const.physical_constants
hartree = pc["Hartree energy"][0]
bohr = pc["Bohr radius"][0]
p_au = pressure * bohr**3 / hartree
theta_au = k_b * temperature / hartree
mass_au = mass / const.m_e
j_au = p_au / np.sqrt(2 * np.pi * mass_au * theta_au)
j_from_au = j_au * pc["atomic unit of current"][0] / bohr**2
assert abs(j_from_au / j_max - 1) < 1e-7

# Count distinct atoms initially inside, or brought inside during a pulse.
box = height + 7 * sigma * pulse_time
n_sample = 1_000_000
position = rng.uniform(0, box, n_sample)
velocity = rng.normal(0, sigma, n_sample)
entered = (position > height) & (position + velocity * pulse_time < height)
inside = position < height
counted_flux = density * box * entered.mean() / pulse_time
assert abs(counted_flux / flux - 1) < 0.02
pulse_charge = e_charge * (density * height + flux * pulse_time)
counted_charge = e_charge * density * box * (entered | inside).mean()
assert abs(counted_charge / pulse_charge - 1) < 0.015
refill_time = height / (mean_speed / 4)
stored_charge = e_charge * density * height

# Ionisation during an inward crossing and a thermal outward crossing.
probable_speed = np.sqrt(2) * sigma
ionised_fractions = []
for n_e in electron_densities + [1e24]:
    frequency = n_e * ionisation_coefficient
    a = frequency * height / probable_speed
    survive = quad(lambda x: 2 * x * np.exp(-x*x - a/x) if x > 0 else 0.0,
                   0, 12, limit=200)[0]
    fraction = 1 - survive**2
    v_in = probable_speed * np.sqrt(rng.exponential(size=300_000))
    v_out = probable_speed * np.sqrt(rng.exponential(size=300_000))
    ionisation_time = rng.exponential(1 / frequency, 300_000)
    sampled = np.mean(ionisation_time < height / v_in + height / v_out)
    assert abs(sampled - fraction) < 0.006
    ionised_fractions.append(fraction)
# Very strong ionisation must reach, but not exceed, the ceiling.
assert 0.999 < ionised_fractions[-1] <= 1.0


def random_flight_transmission(optical_depth, number=200_000):
    """Isotropic scattering; entry directions follow the cosine law."""
    x = np.zeros(number)
    direction = np.sqrt(1 - rng.random(number))
    transmitted = 0
    while x.size:
        x = x + direction * rng.exponential(size=x.size)
        transmitted += np.count_nonzero(x >= optical_depth)
        x = x[(x > 0) & (x < optical_depth)]
        direction = rng.uniform(-1, 1, x.size)
    return transmitted / number


free_path = 1 / (np.sqrt(2) * np.pi * collision_diameter**2 * density)
depth = thermalisation_distance / free_path
two_flux = 1 / (1 + 0.75 * depth)
flight_fraction = random_flight_transmission(depth)
flight_error = np.sqrt(flight_fraction * (1 - flight_fraction) / 200_000)
# The two-flux closure is approximate by several percent near one free path.
for test_depth in [0.5, depth, 4.0]:
    sampled = random_flight_transmission(test_depth)
    assert abs(sampled * (1 + 0.75 * test_depth) - 1) < 0.05

# Adiabatic inflow: temperature ratio r, with enthalpy becoming motion.
flow = minimize_scalar(lambda r: -np.sqrt(5 * (1 - r)) * r**1.5,
                       bounds=(0.01, 0.99), method="bounded")
flow_factor = 9 / 16 * np.sqrt(10 * np.pi / 3)
assert abs(-flow.fun * np.sqrt(2 * np.pi) / flow_factor - 1) < 1e-6

# Entry through lid and sides from the projected area in each direction.
lid = quad(lambda q: np.pi * radius**2 * np.cos(q) * np.sin(q),
           0, np.pi / 2)[0]
side = quad(lambda q: 2 * radius * height * np.sin(q)**2, 0, np.pi)[0]
edge_factor = 1 + 2 * height / radius
assert abs((lid + side) / lid / edge_factor - 1) < 1e-8

# Follow successive ionisations of the same atoms.
starting_atoms = 200_000
alive = starting_atoms
ion_arrivals = 0
while alive:
    ion_arrivals += alive
    alive = rng.binomial(alive, recycle_probability)
recycle_factor = 1 / (1 - recycle_probability)
assert abs(ion_arrivals / starting_atoms / recycle_factor - 1) < 0.015

# Heating at fixed pressure, checked by a fresh velocity integral.
j_hot = e_charge * thermal_flux(pressure, hot_temperature)
hot_sigma = np.sqrt(k_b * hot_temperature / mass)
hot_density = pressure / (k_b * hot_temperature)
hot_check = e_charge * hot_density * quad(
    lambda v: v * np.exp(-v*v / (2*hot_sigma**2))
    / (np.sqrt(2*np.pi) * hot_sigma), 0, 12 * hot_sigma)[0]
assert abs(hot_check / j_hot - 1) < 1e-7
charge_factor = 1 + double_ion_share
electron_factor = 1 + electron_yield

print(f"Pressure: {pressure:.1f} Pa")
print(f"Gas temperature: {temperature:.0f} K")
print(f"Argon mass: {mass_u:.2f} u")
print(f"Gas density: {density:.3e} m^-3")
print(f"Mean speed: {mean_speed:.1f} m/s")
print(f"Quarter mean speed: {mean_speed/4:.1f} m/s")
print(f"One-sided flux: {flux:.3e} m^-2 s^-1")
print(f"Flux from sampled atoms: {counted_flux:.3e} m^-2 s^-1")
print(f"Current ceiling: {j_max/1e4:.3f} A/cm^2")
print(f"Current ceiling: {j_au:.3e} atomic units")
print(f"Target radius: {radius*1e3:.0f} mm")
print(f"Region height: {height*1e3:.0f} mm")
print(f"Chosen voltage: {voltage:.0f} V")
print(f"Ion power density at ceiling: {j_max*voltage/1e4:.0f} W/cm^2")
print(f"Refill time: {refill_time*1e6:.0f} us")
print(f"Stored charge: {stored_charge*100:.1f} uC/cm^2")
print(f"Pulse length: {pulse_time*1e6:.0f} us")
print(f"Pulse charge bound: {pulse_charge*100:.1f} uC/cm^2")
print(f"Pulse mean bound: {pulse_charge/pulse_time/1e4:.3f} A/cm^2")
print(f"Rough ionisation coefficient: {ionisation_coefficient:.1e} m^3/s")
for n_e, fraction in zip(electron_densities, ionised_fractions):
    print(f"Ionised fraction at n_e={n_e:.0e} m^-3: {fraction:.3f}")
print(f"Rough collision diameter: {collision_diameter*1e10:.1f} angstrom")
print(f"Mean free path: {free_path*1e3:.2f} mm")
print(f"Thermalisation distance: {thermalisation_distance*1e3:.0f} mm")
print(f"Layer thickness / free path: {depth:.2f} (no unit)")
print(f"Two-flux supply factor: {two_flux:.3f} (no unit)")
print(f"Random-flight supply factor: {flight_fraction:.3f} (no unit)")
print(f"Random-flight standard error: {flight_error:.4f} (no unit)")
print(f"Drawn-flow upper factor: {flow_factor:.3f} (no unit)")
print(f"Open-side factor: {edge_factor:.2f} (no unit)")
print(f"Hot gas temperature: {hot_temperature:.0f} K")
print(f"Ceiling in hot gas: {j_hot/1e4:.3f} A/cm^2")
print(f"Chosen recycling probability: {recycle_probability:.2f} (no unit)")
print(f"Recycling factor: {recycle_factor:.2f} (no unit)")
print(f"Recycling factor, sampled: {ion_arrivals/starting_atoms:.3f} (no unit)")
print(f"Rough secondary yield: {electron_yield:.2f} electrons/ion")
print(f"Secondary-electron factor: {electron_factor:.2f} (no unit)")
print(f"Chosen doubly charged share: {double_ion_share:.2f} (no unit)")
print(f"Mean-charge factor: {charge_factor:.2f} (no unit)")
print("tests ok")
```

It prints:

```
Pressure: 1.0 Pa
Gas temperature: 300 K
Argon mass: 39.95 u
Gas density: 2.414e+20 m^-3
Mean speed: 398.7 m/s
Quarter mean speed: 99.7 m/s
One-sided flux: 2.407e+22 m^-2 s^-1
Flux from sampled atoms: 2.387e+22 m^-2 s^-1
Current ceiling: 0.386 A/cm^2
Current ceiling: 1.630e-15 atomic units
Target radius: 50 mm
Region height: 10 mm
Chosen voltage: 500 V
Ion power density at ceiling: 193 W/cm^2
Refill time: 100 us
Stored charge: 38.7 uC/cm^2
Pulse length: 100 us
Pulse charge bound: 77.2 uC/cm^2
Pulse mean bound: 0.772 A/cm^2
Rough ionisation coefficient: 1.0e-16 m^3/s
Ionised fraction at n_e=1e+19 m^-3: 0.091
Ionised fraction at n_e=1e+20 m^-3: 0.562
Rough collision diameter: 3.6 angstrom
Mean free path: 7.19 mm
Thermalisation distance: 10 mm
Layer thickness / free path: 1.39 (no unit)
Two-flux supply factor: 0.490 (no unit)
Random-flight supply factor: 0.477 (no unit)
Random-flight standard error: 0.0011 (no unit)
Drawn-flow upper factor: 1.820 (no unit)
Open-side factor: 1.40 (no unit)
Hot gas temperature: 600 K
Ceiling in hot gas: 0.273 A/cm^2
Chosen recycling probability: 0.50 (no unit)
Recycling factor: 2.00 (no unit)
Recycling factor, sampled: 2.002 (no unit)
Rough secondary yield: 0.10 electrons/ion
Secondary-electron factor: 1.10 (no unit)
Chosen doubly charged share: 0.05 (no unit)
Mean-charge factor: 1.05 (no unit)
tests ok
```
